# Joint Weibull Fitting Across Areas and a Test of Poisson Scaling

A dielectric that lasts for days in a small test structure may last for minutes in a large one under the same stress. If breakdown spots are Poisson distributed, the Weibull slope carries a life from test area to product area. Fitting each area separately gives several slopes and ignores what the change of life with area says about them. If area scaling is assumed without being tested, the projection may rest on a slope that describes something else. In one simulated data set below, two fits to the same 80 dies differ by a factor of two in the life projected to \(10^7\ \mu\mathrm{m}^2\). A joint fit uses all areas at once, and a likelihood ratio asks whether the data allow the scaling.

## Where the scaling comes from

Let \(A_0\) be a reference area and \(a=A/A_0\). Divide each reference area into \(N\) independent cells, each broken by time \(t\) with probability \(p=(t/\eta_0)^\beta/N\). A structure survives if all its \(aN\) cells survive:

\[
\ln S=aN\ln(1-p)=-aNp-\tfrac12aNp^2-\dots\;\longrightarrow\;-a\,(t/\eta_0)^\beta .
\]

The second term vanishes as \(1/N\). For \(a=5\), \(t=12\) h, \(\eta_0=20\) h and \(\beta=1.5\), the error in \(S\) is \(5.3\times10^{-5}\) with 1000 cells and ten times smaller with 10 000.

The limit is the Poisson law: \(S\) is the probability of no breakdown spot when the mean number is \(a(t/\eta_0)^\beta\). Writing the exponent as \((t/\eta)^\beta\) gives

\[
\eta=\eta_0\,a^{-1/\beta}.
\]

The slope is common to all areas, and it also fixes how life falls with area. This double role is what can be tested.

## Two areas by hand

Put \(\lambda=\eta^{-\beta}\), so that \(S=e^{-\lambda t^\beta}\) and the density of failure times is \(-dS/dt=\beta\lambda t^{\beta-1}e^{-\lambda t^\beta}\). From here \(b\) denotes a trial or fitted slope and \(\beta\) the true one.

Two dies with \(a=1\) fail at 2 and 6 h, and two with \(a=4\) fail at 1 and 3 h. The small structures live twice as long at a quarter of the area. Poisson scaling requires \(4^{1/b}=2\), so the areas alone suggest \(b=2\).

The scatter within each area gives a second opinion. With \(T_i=\sum_j t_{ij}^b\), the log-likelihood with free \(\lambda_1,\lambda_2\) is

\[
4\ln b+(b-1)\sum\ln t+2\ln\lambda_1+2\ln\lambda_2-\lambda_1T_1-\lambda_2T_2 .
\]

Its maximum over each \(\lambda_i\) is at \(\lambda_i=2/T_i\). Insert this and differentiate with respect to \(b\). Since \(d\ln T_i/db\) is the mean of \(\ln t\) in area \(i\) with weights \(t^b\), the slope equation is

\[
\frac4b+\sum\ln t-2\langle\ln t\rangle_1-2\langle\ln t\rangle_2=0 .
\]

In each area the log times are \(m_i\pm h\), with \(h=\tfrac12\ln3=0.549\). Their sum is \(2m_i\), and their weighted mean is \(m_i+h\tanh(bh)\). The midpoints cancel, leaving

\[
\frac4b-4h\tanh(bh)=0,\qquad z\tanh z=1,\quad z=bh .
\]

The root \(z=1.200\) gives \(b_1=1.200/0.549=2.18\), close to 2.

Now impose \(\lambda_i=a_i\lambda_0\). Here \(T_1=2^b(1+3^b)\) and \(a_2T_2=4(1+3^b)\), so the two areas carry weights in the ratio \(2^{b-2}\). Call the small area's share \(p_1\). The weighted mean over all four dies is \(p_1m_1+(1-p_1)m_2+h\tanh(bh)\), and \(m_1-m_2=\ln2\). The slope equation becomes

\[
\frac4b-4h\tanh(bh)-4\left(p_1-\tfrac12\right)\ln2=0 .
\]

At \(b=2\), \(p_1=\tfrac12\) and the left side is positive. At \(b_1\) the first two terms cancel and the third is negative. The scaled slope \(b_0\) therefore lies between 2 and 2.18, a compromise between the two opinions.

What does the compromise cost? At fixed \(b\), twice the gain from freeing the lives is

\[
2\left[2\ln\frac{1/2}{p_1}+2\ln\frac{1/2}{1-p_1}\right]=-4\ln[4p_1(1-p_1)] ,
\]

a formula derived in general below. At \(b_1\) it equals 0.016. The scaled model may choose its own best slope, which can only reduce the gap, so the likelihood ratio is at most 0.016. These data agree with the scaling.

Suppose instead that the small structures also failed at 1 and 3 h, as if area did not matter. Then \(T_1=T_2\), \(p_1=1/5\) for every \(b\), and the ratio is \(-4\ln0.64=1.79\). The 5% point of chi-square with one degree of freedom is 3.84. This value holds for many failures and is far too low for few: simulation for these two areas puts the 5% point near 10 for four failures and near 5.2 for twelve. A ratio of 1.79 therefore gives no ground for excluding Poisson scaling even here. Three copies of the same data would give 5.36, which only just passes the value for twelve failures.

## The general joint fit

Let area \(i=1,\dots,k\) have \(r_i\) failures, with \(R=\sum r_i\). Dies still alive at a fixed stop time \(t_c\) are survivors. A failure contributes its density to the likelihood and a survivor contributes \(S(t_c)\). Both contain \(e^{-\lambda_it^b}\), so \(T_i\) runs over all dies, while the other factors belong to failures:

\[
\ell=R\ln b+(b-1)\sum_{\rm fail}\ln t+\sum_ir_i\ln\lambda_i-\sum_i\lambda_iT_i(b).
\]

This assumes independent dies, one structure per die, and equal stress.

**Scaled model.** With \(\lambda_i=a_i\lambda_0\) and \(W=\sum_ia_iT_i\), the condition \(R/\lambda_0-W=0\) gives \(\lambda_0=R/W\). Substitution leaves

\[
\ell_0(b)=R\ln b+(b-1)\sum_{\rm fail}\ln t+\sum_ir_i\ln a_i+R\ln\frac RW-R ,
\]
\[
\ell_0'(b)=\frac Rb+\sum_{\rm fail}\ln t-R\langle\ln t\rangle=0,
\]

where the average runs over all dies with weights \(a_it^b\). Differentiating such an average with respect to \(b\) gives a variance, so

\[
\ell_0''(b)=-\frac R{b^2}-R\,\mathrm{Var}(\ln t)<0 .
\]

There is at most one root. As \(b\to0\) the score tends to \(+\infty\). As \(b\to\infty\) the weights collect on the largest time, and the score tends to \(\sum_{\rm fail}\ln t-R\ln t_{\max}\). This is negative unless all failures sit at \(t_{\max}\), so otherwise the root exists. Newton's method with limited steps finds it. For large samples the standard error of the slope is \([-\ell_0''(b_0)]^{-1/2}\).

**Free model.** Now \(\lambda_i=r_i/T_i\), and \(R\langle\ln t\rangle\) is replaced by \(\sum_ir_i\langle\ln t\rangle_i\), with averages inside each area. The root exists unless every failure sits at the largest time of its own area. An area without failures gives \(\lambda_i=0\) and no finite life. The curvature contains variances within areas, whereas the scaled model's variance also includes the separation between areas. That is how area adds information about the slope.

## The likelihood ratio

In both models \(\sum\lambda_iT_i=R\) at the maximum over \(\lambda\), so this term cancels in the difference:

\[
\ell_1(b)-\ell_0(b)=\sum_ir_i\ln\frac{r_i/T_i}{a_iR/W}
=\sum_ir_i\ln\frac{r_i}{e_i},\qquad e_i=\lambda_0a_iT_i .
\]

The \(e_i\) are expected failures in the following sense. For a die with accumulated hazard \(H=\lambda t^\beta\), stopped at \(H_c\), the chance of failure is \(1-e^{-H_c}\). The mean hazard accumulated is \(\int_0^{H_c}e^{-H}dH\), the same number. Comparing \(r_i\) with \(e_i\) shows where the data depart from the scaled fit. All areas share that fit, so a fault in one area also shifts the expected failures in the others, and the largest deviation need not mark the area at fault.

Let \(D(b)=2\sum r_i\ln(r_i/e_i)\). The ratio is \(\mathrm{LR}=2[\ell_1(b_1)-\ell_0(b_0)]\). Replacing \(b_1\) by \(b_0\) cannot raise \(\ell_1\), and replacing \(b_0\) by \(b_1\) cannot raise \(\ell_0\). Therefore

\[
D(b_0)\le\mathrm{LR}\le D(b_1).
\]

For many failures in every area, the free log-likelihood is nearly quadratic about its maximum, and the estimates are nearly Gaussian with the inverse curvature as covariance. In coordinates that make the curvature the unit matrix, the estimate is the true point plus independent unit normals, and the log-likelihood deficit is half a squared distance. The scaled model is locally a plane of dimension 2 through the true point, in a space of dimension \(k+1\). Twice the deficit is the squared distance from the estimate to that plane, a sum of \(k-1\) squared unit normals. This is chi-square with \(k-1\) degrees of freedom.

With four areas the mean should be 3. Simulation without a stop time gave 3.04 for 100 dies per area, and the nominal 5% test rejected 5.3% of 2000 Poisson data sets. With 20 dies per area and a stop at 168 h, the mean was 3.20 and the test rejected 6.5% of 5000 sets.

A parametric bootstrap corrects this excess: simulate from the fitted scaled model, refit, and count how often LR reaches the observed value. The law to be simulated depends on little. Under \(t\to ct^q\), take \(b\to b/q\). Then \(T_i\) gains the factor \(c^{b/q}\), and both profile log-likelihoods shift by

\[
(1-q)\sum_{\rm fail}\ln t-R\ln q-R\ln c ,
\]

which cancels in LR. Choosing \(ct^q=(t/\eta_0)^\beta\) removes both parameters from the failure law. For given areas and die numbers they survive only in the transformed stop time \((t_c/\eta_0)^\beta\). The bootstrap must estimate that quantity, so it is approximate when there is a stop.

## A directed test, and what it detects

The general test spreads its attention over \(k-1\) kinds of departure. A single trend with area is described by \(\lambda_i=\lambda_0a_i^\theta\), or \(\eta_i\propto a_i^{-\theta/b}\), with \(\theta=1\) for Poisson scaling. After \(\lambda_0\) is eliminated, the parameters enter through \(R\ln b\), linear terms and \(-R\ln\sum_{ij}\exp(\theta\ln a_i+b\ln t_{ij})\). The logarithm of a sum of exponentials of linear functions is convex, so the profile is jointly concave. Its ratio against \(\theta=1\) has one degree of freedom.

One cause of \(\theta<1\) is a spacing between lines that varies from die to die. Let \(E\) be a unit exponential variable and \(z\) a Gaussian shift of log life with standard deviation \(s\), equally distributed in all areas:

\[
\ln t=\ln\eta_0-\frac{\ln a}\beta+\frac{\ln E}\beta+z .
\]

Area still shifts log life by \(-\ln a/\beta\), but the scatter is wider, so the fitted slope is lower. For large samples without a stop, put \(x=(\ln E)/\beta+z\). The slope equation is

\[
\frac1b+\overline{x}-\frac{d}{db}\ln\overline{e^{bx}}=0,\qquad
\overline{e^{bx}}=\Gamma(1+b/\beta)\,e^{b^2s^2/2},\qquad \overline{x}=-\frac{\gamma_E}\beta ,
\]

where \(\gamma_E\) is Euler's constant. Differentiate, multiply by \(\beta\), and use \(\theta/b=1/\beta\), which holds because the fitted lives still scale as \(a^{-1/\beta}\):

\[
\frac1\theta=\psi(1+\theta)+\gamma_E+\theta\beta^2s^2 ,
\]

with \(\psi\) the digamma function. For \(s=0\), \(\psi(2)=1-\gamma_E\) gives \(\theta=1\). For small \(\beta s\), set \(\theta=1-\epsilon\); with \(\psi'(2)=\pi^2/6-1\), first order gives \(\epsilon=6\beta^2s^2/\pi^2\). For large \(\beta s\), \(\theta\) is small, \(\psi(1+\theta)+\gamma_E\to0\), and \(\theta\to1/(\beta s)\). The fitted slope \(b=\theta\beta\) then tends to \(1/s\) and measures the spacing spread alone.

A simulated sample of 20 000 dies per area, with \(\beta=1.5\) and \(s=0.625\), gave \(\theta=0.709\) against 0.707 from the equation. Its lives scaled with area to the power \(-0.667\), as \(-1/\beta\) requires. Using the low slope in \(a^{-1/b}\) therefore exaggerates the loss of life towards larger areas.

## Two simulated experiments

Both sets have facing areas of 40, 200, 1000 and 5000 \(\mu\mathrm{m}^2\), 20 dies each, \(\beta=1.5\), \(\eta_0=20\) h at 1000 \(\mu\mathrm{m}^2\), and a stop at 168 h. Set P obeys Poisson scaling. Set S adds a spacing spread of 1 nm about 32 nm. At fixed voltage \(\delta E/E=-\delta d/d\), so with a field acceleration of 4 cm/MV at 5 MV/cm, \(s=4\times5\times1/32=0.625\). All times are in the numerical output.

**Set P.** The scaled fit gives \(b_0=1.49\pm0.08\) and \(\eta_0=18.0\) h (\(6.5\times10^4\) s). The free slope is \(1.51\pm0.14\), so the scaling sharpens it considerably. The ratio is

\[
\mathrm{LR}=2(-323.835+328.368)=9.07 ,
\]

within its bounds 9.06 and 9.09. The bootstrap probability is 0.038, so a 5% test rejects the scaling although the data were generated with it. This is a false alarm of the kind that a 5% test accepts by design. The failures show its form: 18 against 10.4 expected in the smallest area, 20 against 30.2 in the next, then 20 against 16.7 and 20 against 20.7. The deviations alternate in sign and show no clear trend. Accordingly \(\theta=0.90\), with a directed ratio of 0.94 and a bootstrap probability of 0.34.

**Set S.** Here \(b_0=1.22\pm0.09\), \(\eta_0=20.0\) h (\(7.2\times10^4\) s), and the free slope is \(1.07\pm0.10\). These errors assume the fitted model; over repeated sets with this spread \(b_0\) scatters by about 0.11. The general ratio is \(2(-288.275+291.631)=6.71\), with bootstrap probability 0.10. The general test misses a departure that is present. The directed test gives \(\theta=0.80\), ratio 5.23 and probability 0.031, and rejects.

The test must be chosen before the data are seen; taking whichever of the two rejects raises the false-alarm rate. Both presuppose a common slope. Freeing the slopes as well gives chi-square probabilities of 0.87 for P and 0.40 for S, so neither set contradicts that assumption.

One data set cannot rank the tests, but repeated simulation of this design can rank them against a stated departure. For a spacing spread the directed test is the stronger; the figures below are uncertain by a few hundredths. For a life halved in a single area the order reverses, with detection at 0.65 to 0.89 for the general test and 0.05 to 0.54 for the directed one, depending on the area. With critical values set to 5% false alarms, the chances of detection are:

- 0.5 nm spread: 0.12 general, 0.14 directed;
- 1.0 nm spread: 0.62 general, 0.73 directed;
- 1.5 nm spread: 0.94 general, 0.97 directed.

A pass with 20 dies per area therefore says little about a spread of 0.5 nm, for which the large-sample \(\theta\) is already 0.89.

For \(10^7\ \mu\mathrm{m}^2\), \(a=10^4\). The scaled fit to S projects \(20.04\times10^{-4/1.224}=0.011\) h, and the power model 0.022 h. With the true slope, a die of nominal spacing has \(20\times10^{-4/1.5}=0.043\) h. This reference assumes one spacing over the whole large area; if the spread averaged out within it, the life would be 0.032 h. Both projections are short here, but for different reasons. The scaled one is biased low, with a median of 0.021 h over repeated sets. The power projection has a median of 0.055 h and a 5–95% range of 0.016 to 0.17 h, so its shortfall in set S is sampling scatter. They reach 2000 times beyond the largest tested area and apply to the stress condition, not to use.

## Beside a real structure

The parameters are rough values for a porous SiCOH comb capacitor at 125 °C, with lines 100 nm high and a bias of 16 V; 5 MV/cm is an accelerated stress. Of the effects estimated here, a die-to-die spacing spread of 1 nm is the largest: it spreads log life by 0.625. In large samples without a stop, it lowers the slope of the free fit from 1.5 to \(0.707\times1.5=1.06\). The actual spread has to be measured for each process.

The other effects estimated are smaller than the sampling error of log life, 0.15 for 20 failures at known slope. If one area is tested 1 K hotter, an activation energy of 0.7 eV shifts its log life by 0.051. Comb ends adding 2 \(\mu\mathrm{m}^2\) at the nominal field to the smallest structure shift it by 0.033; this estimate fails if the field at the ends is raised, since 5% more field gives 0.14 and 10% more gives 0.46. An assumed leakage of \(10^{-4}\) A/cm² through 1 MΩ drops 5 mV in the largest structure and shifts it by 0.006. The second-order field term at 1 nm is 0.02. A spacing roughness of 1 nm along the lines, modelled as independent 50 nm segments, averages over 8000 segments in the smallest structure and leaves a spread of about 0.01; its mean effect is common to all areas and is absorbed in \(\eta_0\).

These estimates do not cover a second population of early failures, or dies whose lives are correlated. The first breaks the Weibull form and the second the independence on which the likelihood rests, so either can make the stated probabilities wrong.

## Computed values

```
spacing 32 nm, height 100 nm, field 5.0 MV/cm, bias 16.0 V
acceleration 4.0 cm/MV, T 398.15 K, Ea 0.70 eV
true slope 1.5, true life 20.0 h at 1000 um2, stop 168 h
cell-limit survival error: 5.29e-05 (1e3 cells), 5.29e-06 (1e4)
SET P: Poisson scaling; times in h, + = survivor
   40 um2: 4.81 28.83 33.45 35.85 39.89 44.74 48.72 59.31 61.29 80.24
           112.26 122.02 129.12 137.03 137.93 140.55 150.95 152.64 168+ 168+
  200 um2: 10.55 19.34 21.86 23.32 24.26 29.78 34.85 38.20 43.33 47.14
           54.61 75.60 80.60 82.66 93.18 106.53 106.84 111.91 114.92 153.55
 1000 um2: 2.27 3.13 4.39 4.51 5.43 6.48 7.76 8.08 10.44 12.13
           12.24 17.03 17.67 17.80 18.18 18.76 22.51 27.91 32.63 38.16
 5000 um2: 0.15 1.30 1.39 1.85 1.89 1.93 3.52 3.85 4.24 4.68
           4.91 5.16 5.94 6.78 7.48 7.90 10.50 10.53 11.91 16.01
   40 um2: failed 18, expected 10.42, life free 107.73 h, scaled 155.11 h
  200 um2: failed 20, expected 30.18, life free 69.72 h, scaled 52.83 h
 1000 um2: failed 20, expected 16.69, life free 15.98 h, scaled 17.99 h
 5000 um2: failed 20, expected 20.70, life free 6.29 h, scaled 6.13 h
scaled: slope 1.494 +- 0.084, life 17.99 h = 6.48e+04 s, lnL -328.368
free: slope 1.506 +- 0.137, lnL -323.835
LR 9.067 (bounds 9.060, 9.087), p chi2 0.0284, bootstrap 0.0375
power: theta 0.898, slope 1.401, LR 0.942, p chi2 0.3317, bootstrap 0.3449
common-slope test: LR 0.732, p chi2 0.8656
life at 1e7 um2: scaled 0.0379 h, power 0.0492 h
SET S: 1 nm spacing spread; times in h, + = survivor
   40 um2: 13.21 31.80 52.22 57.84 76.72 85.13 105.36 122.63 127.37 168+
           168+ 168+ 168+ 168+ 168+ 168+ 168+ 168+ 168+ 168+
  200 um2: 7.40 11.96 12.46 13.13 29.87 31.04 31.77 33.95 37.02 38.61
           44.86 46.62 51.43 51.47 72.09 74.16 79.25 82.56 101.79 168+
 1000 um2: 0.68 1.68 3.90 5.16 5.22 6.89 7.02 7.48 8.13 9.08
           16.49 16.97 19.53 20.28 21.87 22.99 26.16 30.08 31.56 93.03
 5000 um2: 0.48 0.50 0.59 1.05 1.21 1.31 1.35 1.89 2.06 3.71
           3.84 3.85 4.54 5.70 9.51 9.99 14.26 16.36 17.53 25.35
   40 um2: failed 9, expected 7.80, life free 267.61 h, scaled 278.27 h
  200 um2: failed 19, expected 13.35, life free 54.37 h, scaled 74.68 h
 1000 um2: failed 20, expected 19.34, life free 18.27 h, scaled 20.04 h
 5000 um2: failed 20, expected 27.52, life free 6.49 h, scaled 5.38 h
scaled: slope 1.224 +- 0.087, life 20.04 h = 7.21e+04 s, lnL -291.631
free: slope 1.071 +- 0.101, lnL -288.275
LR 6.712 (bounds 4.585, 9.944), p chi2 0.0817, bootstrap 0.1030
power: theta 0.795, slope 1.075, LR 5.228, p chi2 0.0222, bootstrap 0.0310
common-slope test: LR 2.973, p chi2 0.3958
life at 1e7 um2: scaled 0.0108 h, power 0.0216 h
null, 100 dies/area: mean LR 3.035, chi2 5% test rejects 0.0525
null, 20 dies/area: mean LR 3.201, chi2 5% test rejects 0.0650
spacing sd 0.5 nm: ln-life sd 0.312, theta 0.891, power 0.122 (3 df), 0.141 (1 df)
spacing sd 1.0 nm: ln-life sd 0.625, theta 0.707, power 0.615 (3 df), 0.730 (1 df)
spacing sd 1.5 nm: ln-life sd 0.938, theta 0.562, power 0.942 (3 df), 0.972 (1 df)
1 nm spread, 20000 dies/area: theta 0.7087, theory 0.7075, dln(life)/dln(area) -0.6670
ln-life shifts: 1 K offset 0.0512, 2 um2 comb ends 0.0325
line drop 5.00 mV (1e-4 A/cm2, 1 Mohm): ln-life shift 0.0062
second-order field term at 1 nm: 0.0195
edge roughness 1 nm, 8000 segments of 50 nm: ln-life sd 0.0088
sampling error of ln life, 20 failures: 0.1491
```
